# Why electron–hole attraction gives the absorption continuum a finite onset: verification in Python

```python
"""
Result under test: electron-hole attraction changes the absorption onset of a
3D direct-gap semiconductor from sqrt(D) to F(D) = 2 pi/(1 - exp(-2 pi/sqrt(D))),
which tends to 2 pi at the gap; below the gap lie lines (4 pi/n^3) delta(D+1/n^2).
Symbols: D = (photon energy - gap)/Ry, k = sqrt(D), Ry and a = Rydberg and Bohr
radius of the pair, S = F/sqrt(D) = Sommerfeld factor, u(r) = radial s wave.
In units of Ry and a the pair obeys u'' + (k^2 + 2/r) u = 0.
The density of pair states at zero separation is F/(4 pi^2 a^3 Ry).
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import j1

pi = math.pi


def elliott_continuum(k):
    """F above the gap, from the derived formula."""
    return 2 * pi / (-math.expm1(-2 * pi / k))


def radial_wave(energy, radii, screening=math.inf):
    """Integrate the s wave with u'(0)=1; return u and F=1/C at each radius.
    C is the squared amplitude of sqrt(q)*u, with q the local wave number."""
    def attraction(r):
        return 2 * math.exp(-r / screening) / r
    r0 = 1e-4
    shifted = energy - 2 / screening
    start = [r0 - r0**2 + (2 - shifted) * r0**3 / 6,
             1 - 2 * r0 + (2 - shifted) * r0**2 / 2]
    sol = solve_ivp(lambda r, y: [y[1], -(energy + attraction(r)) * y[0]],
                    (r0, radii[-1]), start, method="DOP853",
                    t_eval=radii, rtol=1e-10, atol=1e-12)
    assert sol.success
    strengths = []
    for r, u, du in zip(sol.t, sol.y[0], sol.y[1]):
        q2 = energy + attraction(r)
        q = math.sqrt(q2)
        slope_of_q2 = -attraction(r) * (1 / r + 1 / screening)
        c = q * u**2 + (du + slope_of_q2 / (4 * q2) * u)**2 / q
        strengths.append(1 / c)
    return sol.y[0], strengths


# --- Continuum: direct integration against the formula
worst_continuum = 0.0
for k in (0.1, 0.3, 1.0, 2.0):
    numeric = radial_wave(k * k, [1000.0])[1][0]
    worst_continuum = max(worst_continuum, abs(numeric / elliott_continuum(k) - 1))
assert worst_continuum < 1e-3

# --- Zero energy: Bessel solution, limit 2 pi, early settling of the amplitude
u_zero, f_zero = radial_wave(0.0, [5.0, 50.0, 1000.0])
for r, u in zip((5.0, 50.0, 1000.0), u_zero):
    assert abs(u - math.sqrt(r / 2) * j1(math.sqrt(8 * r))) < 1e-5
assert abs(f_zero[2] / (2 * pi) - 1) < 1e-3
assert abs(f_zero[0] / f_zero[2] - 1) < 0.05

# --- Integral representation of the wave (t = tanh x) and its value at r = 0
k_test, r_test = 0.7, 5.0
eta = 1 / k_test


def representation(r):
    return quad(lambda x: math.cos(k_test * r * math.tanh(x) + 2 * eta * x)
                / math.cosh(x)**2, -20, 20, limit=400)[0]


origin_value = representation(0.0)
assert abs(origin_value - 2 * pi * eta / math.sinh(pi * eta)) < 1e-7
u_test = radial_wave(k_test**2, [r_test])[0][0]
assert abs(r_test * representation(r_test) / origin_value - u_test) < 1e-5

# --- Control: screened attraction gives back the square-root onset
screen = 10.0
screened = {e: radial_wave(e, [400.0], screen)[1][0]
            for e in (1e-8, 4e-8, 1e-4, 1e-2, 1.0)}
sqrt_ratio = screened[4e-8] / screened[1e-8]
assert abs(sqrt_ratio - 2) < 0.02
assert abs(screened[1.0] / elliott_continuum(1.0) - 1) < 0.05

# --- Bound states from a grid Hamiltonian
h = 0.02
r_grid = h * np.arange(1, 4001)
levels, vectors = eigh_tridiagonal(2 / h**2 - 2 / r_grid,
                                   -np.ones(len(r_grid) - 1) / h**2,
                                   select="i", select_range=(0, 3))
contact = vectors[0]**2 / (h**3 * math.exp(-2 * h)) / (4 * pi)
for n in range(1, 5):
    assert abs(levels[n - 1] * n**2 + 1) < 2e-3
    assert abs(contact[n - 1] * pi * n**3 - 1) < 3e-3

# --- Sum over pair momenta equals the wave function at contact (1s state)
momentum_sum = quad(lambda k: k**2 / (2 * pi**2) * 8 * math.sqrt(pi)
                    / (1 + k * k)**2, 0, np.inf)[0]
assert abs(momentum_sum**2 / contact[0] - 1) < 3e-3


# --- Whole broadened spectrum: grid resolvent against Elliott's formula
def broadened_elliott(energy, width):
    """Elliott spectrum convolved with a Lorentzian of half width 'width'."""
    n = np.arange(1, 5001, dtype=float)
    lines = np.sum(4 * pi / n**3 * width / pi
                   / ((energy + 1 / n**2)**2 + width**2))

    def integrand(k):
        return (2 * k * elliott_continuum(k) * width / pi
                / ((k * k - energy)**2 + width**2))
    marks = [math.sqrt(energy)] if energy > 0 else None
    return (lines + quad(integrand, 0, 20, points=marks, limit=500)[0]
            + quad(integrand, 20, np.inf, limit=500)[0])


def broadened_grid(energy, width):
    """The same quantity from the Hamiltonian, with no formula for F."""
    r = h * np.arange(1, 15001)
    bands = np.zeros((3, len(r)), dtype=complex)
    bands[0, 1:] = bands[2, :-1] = -1 / h**2
    bands[1] = 2 / h**2 - 2 / r - energy - 1j * width
    source = np.zeros(len(r), dtype=complex)
    source[0] = 1
    response = solve_banded((1, 1), bands, source)
    return response[0].imag / (h**3 * math.exp(-2 * h))


worst_spectrum = 0.0
for e in (-1.0, -0.5, -0.25, -0.05, 0.0, 0.1, 0.5, 1.0):
    ratio = broadened_grid(e, 0.05) / broadened_elliott(e, 0.05)
    worst_spectrum = max(worst_spectrum, abs(ratio - 1))
assert worst_spectrum < 5e-3
gap_grid = broadened_grid(0.0, 0.05)

# --- Free density of states: count plane waves in a periodic cube
cube = 100.0
k_max = 2 * pi * 30.3 / cube
m = np.arange(-31, 32)
squares = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
counted = np.count_nonzero(squares * (2 * pi / cube)**2 < k_max**2)
expected = cube**3 * quad(lambda e: math.sqrt(e) / (4 * pi**2), 0, k_max**2)[0]
assert abs(counted / expected - 1) < 0.01


# --- Optical prefactor: compare with a classical damped oscillator
def golden_factor(omega, index):
    return pi * sc.e**2 / (index * sc.c * sc.epsilon_0 * sc.m_e**2 * omega)


def oscillator_loss(x, damping=0.01):
    return damping * x**2 / ((1 - x**2)**2 + damping**2 * x**2)


area = (quad(oscillator_loss, 0, 2, points=[1.0], limit=500)[0]
        + quad(oscillator_loss, 2, np.inf)[0])
classical = sc.e**2 / (sc.epsilon_0 * sc.m_e * sc.c) * area
omega0 = 2e15
quantum = golden_factor(omega0, 1.0) * (sc.m_e * sc.hbar * omega0 / 2) / sc.hbar
assert abs(classical / quantum - 1) < 1e-3

# --- Worked example: rough round values typical of a direct-gap III-V
gap, m_el, m_hole, eps, index = 1.5, 0.07, 0.5, 13.0, 3.6
p2_per_spin = 4.0                       # |e.p|^2/m0 in eV
mu = m_el * m_hole / (m_el + m_hole)
hartree_rydberg = sc.value("Rydberg constant times hc in eV")
ry = hartree_rydberg * mu / eps**2      # eV
bohr = sc.value("Bohr radius") * eps / mu   # m


def alpha(strength, excess):
    """Absorption in 1/cm for given F at photon energy gap+excess (eV)."""
    density = strength / (4 * pi**2 * bohr**3 * ry * sc.e)
    omega = (gap + excess) * sc.e / sc.hbar
    return (golden_factor(omega, index) * 2 * p2_per_spin * sc.e * sc.m_e
            * density / 100)


step = alpha(2 * pi, 0.0)
print(f"Largest error, F by integration: {worst_continuum:.1e}")
print(f"Largest error, broadened spectrum: {worst_spectrum:.1e}")
print("Zero-energy F=1/C read at r = 5, 50, 1000 a: "
      + ", ".join(f"{f:.4f}" for f in f_zero))
print(f"2 pi = {2 * pi:.4f}")
print(f"Grid F at gap, half width 0.05 Ry: {gap_grid:.3f}")
print("Bound |phi_n(0)|^2 pi a^3, n=1..4: "
      + ", ".join(f"{c * pi:.4f}" for c in contact))
print(f"Screened (length {screen:.0f} a): F(4D)/F(D) at D=1e-8: {sqrt_ratio:.4f}")
for e in (1e-8, 1e-4, 1e-2, 1.0):
    print(f"D={e:.0e}: F free {math.sqrt(e):.4g}, screened {screened[e]:.4g}, "
          f"Coulomb {elliott_continuum(math.sqrt(e)):.4g}")
print(f"Inputs: gap {gap} eV, masses {m_el}, {m_hole} m0, permittivity {eps}, "
      f"index {index}")
print(f"Input |e.p|^2/m0 per spin: {p2_per_spin} eV")
print(f"Reduced mass: {mu:.4f} m0")
print(f"Pair Rydberg Ry: {1e3 * ry:.3f} meV")
print(f"Pair Bohr radius a: {1e9 * bohr:.2f} nm")
print(f"Continuum absorption at the gap: {step:.0f} 1/cm")
for mev in (0.01, 0.1, 1.0, 5.0, 20.0, 100.0):
    k = math.sqrt(mev * 1e-3 / ry)
    f = elliott_continuum(k)
    print(f"{mev} meV above gap: free {alpha(k, mev * 1e-3):.0f} 1/cm, "
          f"S {f / k:.3f}, with attraction {alpha(f, mev * 1e-3):.0f} 1/cm")
k_flat = brentq(lambda k: elliott_continuum(k) / (2 * pi) - 1.1, 0.5, 10)
print(f"F exceeds 2 pi by 10% at {1e3 * ry * k_flat**2:.1f} meV above gap")

# --- Broadening, low and room temperature (rough half widths)
for width_mev in (0.2, 3.0):
    g = width_mev * 1e-3 / ry
    values = [alpha(broadened_elliott(d, g), d * ry) for d in (-1.0, 0.0, 1.0)]
    print(f"Half width {width_mev} meV: at -Ry, gap, +Ry: "
          + ", ".join(f"{v:.0f}" for v in values) + " 1/cm")
g = 0.2e-3 / ry
below, above = broadened_elliott(-0.05, g), broadened_elliott(0.05, g)
assert abs(below / above - 1) < 0.05
print(f"Half width 0.2 meV: F at -0.05 Ry {below:.3f}, at +0.05 Ry {above:.3f}")

# --- Sizes of neglected effects
thermal = sc.k * 300 / sc.e
print(f"Thermal energy at 300 K: {1e3 * thermal:.2f} meV")


def reduced(hole):
    return m_el * hole / (m_el + hole)


light = 0.09
print(f"Light hole (mass {light} m0): extra step / main step "
      f"{(reduced(light) / mu)**2:.2f}")
print(f"Hole mass 0.35 to 0.9 m0: step factor {(reduced(0.35) / mu)**2:.2f} to "
      f"{(reduced(0.9) / mu)**2:.2f}")


def pair_energy(x):
    """Nonparabolic electron plus parabolic hole; x = parabolic pair energy."""
    return (gap / 2 * (math.sqrt(1 + 4 * x * mu / m_el / gap) - 1)
            + x * mu / m_hole)


x = brentq(lambda y: pair_energy(y) - 0.1, 0.01, 1.0)
dedx = (pair_energy(x + 1e-5) - pair_energy(x - 1e-5)) / 2e-5
print(f"Nonparabolicity: state density at 100 meV changes by "
      f"{100 * (math.sqrt(x / 0.1) / dedx - 1):.1f} %")
eps_fast, phonon = 11.0, 36.0
print(f"Rough LO phonon energy {phonon:.0f} meV; phonon energy/Ry "
      f"{phonon * 1e-3 / ry:.1f}")
print(f"Permittivity {eps_fast:.0f} instead of {eps:.0f}: step factor "
      f"{eps / eps_fast:.2f}")
for length in (10.0, 1.0):
    carriers = eps * sc.epsilon_0 * sc.k * 300 / (sc.e**2 * (length * bohr)**2)
    print(f"Carriers (one kind, nondegenerate) for screening length {length:.0f} a at 300 K: "
          f"{carriers * 1e-6:.2e} 1/cm3")
band_density = 2 * (m_el * sc.m_e * sc.k * 300 / (2 * pi * sc.hbar**2))**1.5
print(f"Conduction-band effective density at 300 K: {band_density * 1e-6:.2e} 1/cm3")
print(f"Ionising field Ry/(e a): {ry / bohr * 1e-5:.2f} kV/cm")
print(f"Gap lower by 0.1 eV (warming, rough): 1/omega factor {gap / (gap - 0.1):.3f}")
line_area = alpha(4 * pi, -ry) * 100 * ry      # eV/m, area of the 1s line
splitting = sc.c * line_area / (pi * index * (gap - ry) * sc.e / sc.hbar)
print(f"Light-exciton (LT) splitting of 1s line: {1e3 * splitting:.3f} meV")
print(f"a / lattice constant (rough 0.57 nm): {bohr / 0.57e-9:.0f}")
print("PASS")
```

Output:

```
Largest error, F by integration: 3.0e-06
Largest error, broadened spectrum: 2.7e-04
Zero-energy F=1/C read at r = 5, 50, 1000 a: 6.2857, 6.2876, 6.2832
2 pi = 6.2832
Grid F at gap, half width 0.05 Ry: 6.274
Bound |phi_n(0)|^2 pi a^3, n=1..4: 0.9998, 0.1250, 0.0370, 0.0156
Screened (length 10 a): F(4D)/F(D) at D=1e-8: 2.0000
D=1e-08: F free 0.0001, screened 0.01642, Coulomb 6.283
D=1e-04: F free 0.01, screened 1.598, Coulomb 6.283
D=1e-02: F free 0.1, screened 6.193, Coulomb 6.283
D=1e+00: F free 1, screened 6.288, Coulomb 6.295
Inputs: gap 1.5 eV, masses 0.07, 0.5 m0, permittivity 13.0, index 3.6
Input |e.p|^2/m0 per spin: 4.0 eV
Reduced mass: 0.0614 m0
Pair Rydberg Ry: 4.943 meV
Pair Bohr radius a: 11.20 nm
Continuum absorption at the gap: 7446 1/cm
0.01 meV above gap: free 53 1/cm, S 139.699, with attraction 7446 1/cm
0.1 meV above gap: free 169 1/cm, S 44.177, with attraction 7445 1/cm
1.0 meV above gap: free 533 1/cm, S 13.970, with attraction 7441 1/cm
5.0 meV above gap: free 1188 1/cm, S 6.260, with attraction 7435 1/cm
20.0 meV above gap: free 2352 1/cm, S 3.268, with attraction 7686 1/cm
100.0 meV above gap: free 4997 1/cm, S 1.856, with attraction 9274 1/cm
F exceeds 2 pi by 10% at 33.9 meV above gap
Half width 0.2 meV: at -Ry, gap, +Ry: 117714, 7438, 7425 1/cm
Half width 3.0 meV: at -Ry, gap, +Ry: 9807, 7369, 7271 1/cm
Half width 0.2 meV: F at -0.05 Ry 6.276, at +0.05 Ry 6.276
Thermal energy at 300 K: 25.85 meV
Light hole (mass 0.09 m0): extra step / main step 0.41
Hole mass 0.35 to 0.9 m0: step factor 0.90 to 1.12
Nonparabolicity: state density at 100 meV changes by 12.8 %
Rough LO phonon energy 36 meV; phonon energy/Ry 7.3
Permittivity 11 instead of 13: step factor 1.18
Carriers (one kind, nondegenerate) for screening length 10 a at 300 K: 1.48e+15 1/cm3
Carriers (one kind, nondegenerate) for screening length 1 a at 300 K: 1.48e+17 1/cm3
Conduction-band effective density at 300 K: 4.65e+17 1/cm3
Ionising field Ry/(e a): 4.41 kV/cm
Gap lower by 0.1 eV (warming, rough): 1/omega factor 1.071
Light-exciton (LT) splitting of 1s line: 0.086 meV
a / lattice constant (rough 0.57 nm): 20
PASS
```
